# When the Voltage of a Charging Ferroelectric Capacitor Falls: verification in Python

```python
# RESULT UNDER TEST
# A ferroelectric film (thickness d, area A) is charged through a resistor.
# Its voltage V falls exactly when A*d<P>/dt exceeds the charging current i,
# because plate charge Q = eps0*A*V/d + A*<P> for every polarization pattern.
# P: total polarization; Ps: switching part; eps_b: background permittivity.
# Circuit units: V, us, pC, pF, uA, Mohm (mutually consistent).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

eps0 = const.epsilon_0
thickness = 10e-9            # m
area = 2500e-12              # m2
eps_b = 30.0
Pr = 0.20                    # C/m2 (20 uC/cm2)
Vs = 3.0                     # V
R0 = 0.010                   # Mohm
Cb = eps_b * eps0 * area / thickness * 1e12      # pF
APr = area * Pr * 1e12                           # pC
tau0 = 1e-3                  # us
Va = 10.0                    # V, activation field 10 MV/cm times 10 nm
Vc = 1.5                     # V, Landau coercive voltage
rho = 100.0                  # ohm m, Landau-Khalatnikov damping
Ri = rho * thickness / area * 1e-6               # Mohm

print(f"film: d = {thickness*1e9:.0f} nm, area = {area*1e12:.0f} um2, eps_b = {eps_b:.0f}")
print(f"Pr = {Pr*100:.0f} uC/cm2, source = {Vs:.1f} V, R = {R0*1e3:.0f} kohm")
print(f"background capacitance = {Cb:.2f} pF, R*C = {R0*Cb:.3f} us")
print(f"full switching charge 2*A*Pr = {2*APr:.0f} pC")
print(f"growth law: tau0 = {tau0*1e3:.0f} ns, activation voltage = {Va:.0f} V")
print(f"Landau law: coercive voltage = {Vc:.1f} V, damping = {rho:.0f} ohm m")

# ---- Part 1: electrostatics of arbitrary polarization patterns ----
nx, nz = 16, 10
h_grid = thickness / nz
n_vert = nx * nz
n_link = n_vert + nx * (nz - 1)
G = np.zeros((n_link, nx * (nz - 1)))   # potential differences along links
g_plate = np.zeros(n_link)              # contribution of the fed plate


def node(i, j):
    return (i % nx) * (nz - 1) + j - 1


for i in range(nx):
    for j in range(nz):                 # vertical link from level j to j+1
        k = i * nz + j
        if j == 0:
            g_plate[k] = -1.0
        else:
            G[k, node(i, j)] = -1.0
        if j + 1 < nz:
            G[k, node(i, j + 1)] = 1.0
    for j in range(1, nz):              # lateral link, periodic film
        k = n_vert + i * (nz - 1) + j - 1
        G[k, node(i, j)] -= 1.0
        G[k, node(i + 1, j)] += 1.0
surface_links = np.arange(nx) * nz


def random_histories(eps_link, seed, n_runs=8):
    """Random switching; voltage follows from the local surface charge."""
    rng = np.random.default_rng(seed)
    eps = eps0 * eps_link
    K = np.linalg.inv(G.T @ (eps[:, None] * G))

    def solve(V, P):
        phi = K @ (h_grid * (G.T @ P) - (G.T @ (eps * g_plate)) * V)
        E = -(G @ phi + g_plate * V) / h_grid
        D = eps * E + P
        total_P = np.mean((D - eps0 * E)[:n_vert])
        return np.mean(D[surface_links]), total_P

    cap = solve(1.0, np.zeros(n_link))[0]
    charge_per_volt = eps_b * eps0 / thickness / 8
    rows = []
    for _ in range(n_runs):
        P = np.zeros(n_link)
        P[:n_vert] = -Pr
        sigma, V = solve(0.0, P)[0], 0.0
        order, done = rng.permutation(n_vert), 0
        old_total, old_switch = solve(V, P)[1], -Pr
        while done < 0.8 * n_vert:
            d_sigma = (Vs - V) * charge_per_volt
            flips = rng.integers(0, 5)
            P[order[done:done + flips]] = Pr
            done += flips
            P[n_vert:] = 0.3 * Pr * rng.uniform(-1, 1, n_link - n_vert)
            sigma += d_sigma
            V_new = (sigma - solve(0.0, P)[0]) / cap
            check_sigma, total = solve(V_new, P)
            assert abs(check_sigma - sigma) < 1e-9
            switch = np.mean(P[:n_vert])
            rows.append((V_new - V, d_sigma, total - old_total, switch - old_switch))
            V, old_total, old_switch = V_new, total, switch
    return np.array(rows).T


dV, dS, dPt, dPs = random_histories(np.full(n_link, eps_b), 1)
assert np.max(np.abs(eps0 * dV / thickness - (dS - dPt))) < 1e-10
assert np.array_equal(dV < 0, dPt > dS)
assert np.array_equal(dV < 0, dPs > dS)
assert 20 < np.sum(dV < 0) < len(dV) - 20
print(f"uniform film: {len(dV)} random steps, {np.sum(dV < 0)} voltage falls")
print(f"  criterion failures: total P {np.sum((dV < 0) != (dPt > dS))}, "
      f"Ps only {np.sum((dV < 0) != (dPs > dS))}")
eps_random = np.random.default_rng(7).uniform(10, 60, n_link)
dV, dS, dPt, dPs = random_histories(eps_random, 2)
assert np.max(np.abs(eps0 * dV / thickness - (dS - dPt))) < 1e-10
assert np.array_equal(dV < 0, dPt > dS)
wrong = np.sum((dV < 0) != (dPs > dS))
assert wrong > 0
print(f"random permittivity 10-60: {len(dV)} steps, {np.sum(dV < 0)} falls")
print(f"  criterion failures: total P {np.sum((dV < 0) != (dPt > dS))}, Ps only {wrong}")


# ---- Part 2: circuit with three switching mechanisms ----
def growth(n):
    def pol(s):
        return 1 - 2 * np.exp(-np.maximum(s, 0.0) ** n)

    def rate(s, V):
        return np.exp(-Va / max(V, 0.05)) / tau0
    return pol, rate, 0.0


def landau():
    def pol(s):
        return s

    def rate(s, V):
        V_static = -1.5 * np.sqrt(3) * Vc * (s - s ** 3)
        return (V - V_static) / (Ri * APr)
    return pol, rate, -1.0


def charge(mechanism, R=R0, Cp=0.0, inv_Cs=0.0, leak=0.0):
    """Cp: parallel pF; inv_Cs: inverse series electrode pF; leak: uA/V."""
    pol, rate, s0 = mechanism
    a = 1 / Cb + inv_Cs

    def voltages(Qn, s):
        AP = APr * pol(s)
        VT = (Qn - AP / (a * Cb)) / (1 / a + Cp)
        VF = (Qn - Cp * VT - AP) / Cb
        return VT, VF, AP

    def rhs(t, y):
        VT, VF, _ = voltages(y[0], y[1])
        return [(Vs - VT) / R - leak * VF, rate(y[1], VF)]

    t = np.linspace(0, 3000 * R, 120001)
    start = [APr * pol(s0) / (a * Cb), s0]
    sol = solve_ivp(rhs, (0, t[-1]), start, method="LSODA", t_eval=t,
                    rtol=1e-9, atol=1e-9)
    assert sol.success
    VT, VF, AP = voltages(sol.y[0], sol.y[1])
    return dict(t=t, VT=VT, VF=VF, AP=AP, i=(Vs - VT) / R)


def fall(V):
    drawdown = np.maximum.accumulate(V) - V
    low = int(np.argmax(drawdown))
    return int(np.argmax(V[:low + 1])), low, drawdown[low]


def slopes(run):
    keep = slice(3, -3)
    dVT = np.gradient(run["VT"], run["t"])[keep]
    dAP = np.gradient(run["AP"], run["t"])[keep]
    return dVT, dAP, run["i"][keep], run["VF"][keep], np.abs(dVT) > 0.02


runs = {"growth n=2": charge(growth(2)), "Landau": charge(landau())}
for name, r in runs.items():
    hi, lo, drop = fall(r["VF"])
    dVT, dAP, cur, _, clear = slopes(r)
    assert np.array_equal((dVT < 0)[clear], (dAP > cur)[clear])
    # one sample of time resolution limits equality at the peak
    assert abs(dAP[hi - 3] / r["i"][hi] - 1) < 0.02
    part = slice(hi, lo + 1)
    dQ = np.trapezoid(r["i"][part], r["t"][part]) if hasattr(np, "trapezoid") \
        else np.trapz(r["i"][part], r["t"][part])
    dAPs = r["AP"][lo] - r["AP"][hi]
    assert drop > 0.05 and dAPs > dQ > 0
    assert abs((dQ - dAPs) / Cb + drop) < 1e-3
    print(f"{name}: peak {r['VF'][hi]:.3f} V at {r['t'][hi]:.3f} us, "
          f"trough {r['VF'][lo]:.3f} V at {r['t'][lo]:.3f} us")
    print(f"  current at peak = {r['i'][hi]:.1f} uA, A*dPs/dt there = {dAP[hi-3]:.1f} uA")
    print(f"  during fall: free charge {dQ:.1f} pC, switching polarization charge {dAPs:.1f} pC")
    print(f"  (dQ - A*dPs)/Cb = {(dQ-dAPs)/Cb:.3f} V, observed change = {-drop:.3f} V")
    print(f"  apparent capacitance dQ/dV = {-dQ/drop:.0f} pF")

r = runs["growth n=2"]
hi, lo, drop_ref = fall(r["VF"])
fraction = (r["AP"] / APr + 1) / 2
f_limit = 1 - np.exp(-0.5)
assert fraction[hi] < f_limit < fraction[lo]
print(f"growth: switched fraction at peak {fraction[hi]:.4f}, trough {fraction[lo]:.4f}, "
      f"limit {f_limit:.4f}")
L = runs["Landau"]
lhi, llo, _ = fall(L["VF"])
p_hi, p_lo = L["AP"][lhi] / APr, L["AP"][llo] / APr
assert abs(p_hi) < 1 / np.sqrt(3) < p_lo
print(f"Landau: Ps/Pr at peak {p_hi:.4f}, trough {p_lo:.4f}, limit +-{1/np.sqrt(3):.4f}")
first_order = charge(growth(1))
drop1 = fall(first_order["VF"])[2]
assert drop1 < 1e-4          # integration error only
assert first_order["AP"][-1] > 0.999 * APr
print(f"first-order relaxation: largest fall below 0.1 mV: {drop1 < 1e-4}")
for R in (0.001, 0.1):
    q = charge(growth(2), R=R)
    a1, b1, dr = fall(q["VF"])
    print(f"growth, R = {R*1e3:.0f} kohm: peak {q['VF'][a1]:.3f} V, fall {dr:.3f} V")

# ---- Part 3: corrections to the simple criterion ----
leak = 10.0                  # uA/V, deliberately large
dVT, dAP, cur, VF, clear = slopes(charge(growth(2), leak=leak))
assert np.array_equal((dVT < 0)[clear], (dAP + leak * VF > cur)[clear])
missed = np.sum(clear & (dVT < 0) & (dAP < cur))
assert missed > 0
print(f"test leak {leak:.0f} uA/V: falling samples missed if leakage ignored = {missed}")

Cp = 20.0
par = charge(growth(2), Cp=Cp)
dVT, dAP, cur, VF, clear = slopes(par)
assert np.array_equal((dVT < 0)[clear], (dAP > cur)[clear])
print(f"parallel {Cp:.0f} pF: fall {fall(par['VT'])[2]:.3f} V (without: {drop_ref:.3f} V)")

screen = 10e-12              # m, rough sum of screening length/permittivity
Cs = eps0 * area / screen * 1e12
ser = charge(growth(2), inv_Cs=1 / Cs)
dVT, dAP, cur, VF, clear = slopes(ser)
assert np.array_equal((dVT < 0)[clear], (dAP > cur * (1 + Cb / Cs))[clear])
assert np.sum(clear & (dVT > 0) & (dAP > cur)) > 0
print(f"electrode screening {screen*1e12:.0f} pm (rough): Cs = {Cs:.0f} pF, "
      f"1+Cb/Cs = {1+Cb/Cs:.4f}")
print(f"  fall at terminals {fall(ser['VT'])[2]:.3f} V, in film {fall(ser['VF'])[2]:.3f} V")

# ---- Part 4: sizes of other neglected effects ----
J_peak = r["i"][hi] * 1e-6 / (area * 1e4)        # A/cm2
J_leak = 1e-3                                    # A/cm2, rough
barrier, mass = 2.0, 0.2                         # eV, electron masses; rough
field = Vs / thickness
q, hP, me = const.e, const.h, const.m_e
B = 8 * np.pi * np.sqrt(2 * mass * me) * (barrier * q) ** 1.5 / (3 * q * hP)
J_FN = q ** 3 * field ** 2 / (8 * np.pi * hP * barrier * q * mass) * np.exp(-B / field) * 1e-4
print(f"charging current density at peak = {J_peak:.2f} A/cm2")
print(f"rough trap leakage = {J_leak:.0e} A/cm2, ratio = {J_leak/J_peak:.1e}")
print(f"tunnelling at {Vs:.0f} V (barrier {barrier:.0f} eV, mass {mass:.1f}, rough) = {J_FN:.1e} A/cm2")
breakdown = 4.0                                  # MV/cm, rough
print(f"largest field = {field*1e-8:.1f} MV/cm, rough breakdown = {breakdown:.0f} MV/cm")
strain = 3e-3                                    # rough switching strain
print(f"strain {strain*100:.1f} % (rough), thickness change at fixed area, charge and polarization: voltage error = {strain*r['VF'][hi]*1e3:.1f} mV")
print(f"edge area 4*side*d / plate area = {4*thickness/np.sqrt(area):.1e}")
work = np.sum(0.5 * (r["VF"][1:] + r["VF"][:-1]) * np.diff(r["AP"])) * 1e-12
heat_capacity = 2.7e6                            # J/(m3 K), rough
print(f"switching work = {work*1e12:.0f} pJ; heating with no heat loss = "
      f"{work/(area*thickness*heat_capacity):.0f} K")
print(f"  using rough heat capacity {heat_capacity*1e-6:.1f} J/(cm3 K)")
noise = np.sqrt(const.k * 300 / (Cb * 1e-12))
print(f"thermal voltage noise at 300 K = {noise*1e6:.1f} uV")
print("finished without a failed check")
```

Running it gives:

```
film: d = 10 nm, area = 2500 um2, eps_b = 30
Pr = 20 uC/cm2, source = 3.0 V, R = 10 kohm
background capacitance = 66.41 pF, R*C = 0.664 us
full switching charge 2*A*Pr = 1000 pC
growth law: tau0 = 1 ns, activation voltage = 10 V
Landau law: coercive voltage = 1.5 V, damping = 100 ohm m
uniform film: 488 random steps, 236 voltage falls
  criterion failures: total P 0, Ps only 0
random permittivity 10-60: 527 steps, 235 falls
  criterion failures: total P 0, Ps only 49
growth n=2: peak 1.416 V at 0.478 us, trough 1.182 V at 2.603 us
  current at peak = 158.4 uA, A*dPs/dt there = 158.5 uA
  during fall: free charge 378.0 pC, switching polarization charge 393.5 pC
  (dQ - A*dPs)/Cb = -0.234 V, observed change = -0.234 V
  apparent capacitance dQ/dV = -1614 pF
Landau: peak 1.557 V at 1.664 us, trough -1.323 V at 3.283 us
  current at peak = 144.3 uA, A*dPs/dt there = 144.3 uA
  during fall: free charge 394.2 pC, switching polarization charge 585.5 pC
  (dQ - A*dPs)/Cb = -2.881 V, observed change = -2.881 V
  apparent capacitance dQ/dV = -137 pF
growth: switched fraction at peak 0.0086, trough 0.4022, limit 0.3935
Landau: Ps/Pr at peak -0.5701, trough 0.6008, limit +-0.5774
first-order relaxation: largest fall below 0.1 mV: True
growth, R = 1 kohm: peak 1.881 V, fall 0.317 V
growth, R = 100 kohm: peak 1.113 V, fall 0.173 V
test leak 10 uA/V: falling samples missed if leakage ignored = 4529
parallel 20 pF: fall 0.213 V (without: 0.234 V)
electrode screening 10 pm (rough): Cs = 2214 pF, 1+Cb/Cs = 1.0300
  fall at terminals 0.152 V, in film 0.251 V
charging current density at peak = 6.33 A/cm2
rough trap leakage = 1e-03 A/cm2, ratio = 1.6e-04
tunnelling at 3 V (barrier 2 eV, mass 0.2, rough) = 1.1e-05 A/cm2
largest field = 3.0 MV/cm, rough breakdown = 4 MV/cm
strain 0.3 % (rough), thickness change at fixed area, charge and polarization: voltage error = 4.2 mV
edge area 4*side*d / plate area = 8.0e-04
switching work = 1243 pJ; heating with no heat loss = 18 K
  using rough heat capacity 2.7 J/(cm3 K)
thermal voltage noise at 300 K = 7.9 uV
finished without a failed check
```
